# Critical Slowing in the Microscopic Three-Temperature Model of Magnetization: a program that tests the result

```python
# Result under test: in the microscopic three-temperature model
#   dm/dt = R m (Tp/Tc) [1 - m coth(m Tc/Te)]
# at fixed Te = Tp = T, small deviations decay at the rates
#   above Tc: R t (t-1),   below Tc: R (t - 1 + m_eq^2),   t = T/Tc,
# so both relaxation times diverge at Tc and below/above -> 1/2.
# m: reduced magnetization; R: rate constant (1/ps); eps = |1-t|;
# h = mu_B B/(k Tc): reduced field, added to m in the exchange splitting.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

kB = const.k
muB = const.physical_constants['Bohr magneton'][0]

# Rough typical inputs in the regime of a nickel film
Tc = 630.0              # K
R = 17.0                # 1/ps
spins = 0.6             # spins 1/2 per atom
v_atom = 1.1e-29        # m^3
gamma_e = 1.0e3         # J/(m^3 K^2), electronic heat coefficient
g_ep = 1.0e18           # W/(m^3 K), electron-phonon coupling
B = 1.0                 # T
h_field = muB * B / (kB * Tc)


def rhs(m, te, tp, h=0.0):
    """Full nonlinear dm/dt in 1/ps; te and tp in units of Tc."""
    s = m + h
    return R * tp * s * (1 - m / np.tanh(s / te))


def m_equilibrium(t, h=0.0):
    if h == 0 and t >= 1:
        return 0.0
    return brentq(lambda m: m - np.tanh((m + h) / t), 1e-6, 1.0,
                  xtol=1e-15, rtol=1e-14)


def rate_formula(t, h=0.0):
    m = m_equilibrium(t, h)
    if m == 0:
        return R * t * (t - 1)
    return R * (1 + h / m) * (t - 1 + m * m)


def measured_rate(t, heat=None):
    """Late-time decay rate from integrating the nonlinear equation.
    heat: heat capacity per atom in kB if isolated, None if T is pinned."""
    m0 = m_equilibrium(t)
    start = m0 * 1.001 if m0 > 0 else 1e-3
    feed = 0.0 if heat is None else spins / heat
    t_start = t + 0.5 * feed * (start**2 - m0**2)

    def flow(_, y):
        dm = rhs(y[0], y[1], y[1])
        return [dm, feed * y[0] * dm]

    unit = 1 / (R * abs(1 - t))
    times = np.array([2.0, 4.0]) * unit
    sol = solve_ivp(flow, (0, times[1]), [start, t_start], method='DOP853',
                    t_eval=times, rtol=1e-12, atol=1e-15)
    assert sol.success
    d = sol.y[0] - m0
    return np.log(d[0] / d[1]) / (times[1] - times[0])


# Test: Fermi phase-space integrals and two-level balance give the equation
def fermi(e):
    return 1 / (np.exp(e) + 1)


for m, x in [(0.37, 0.8), (0.1, 0.3), (0.8, 1.7)]:
    E = 2 * x
    up = quad(lambda e: fermi(e) * (1 - fermi(e + E)), -40, 40,
              points=[-E, 0], limit=200)[0]
    down = quad(lambda e: fermi(e) * (1 - fermi(e - E)), -40, 40,
                points=[0, E], limit=200)[0]
    balance = up * (1 - m) - down * (1 + m)
    assert abs(balance - E * (1 - m / np.tanh(x))) < 1e-7

# Test: unequal but fixed electron and phonon temperatures
te, tp = 0.95, 0.80
m = m_equilibrium(te)
step = 1e-5
slope = -(rhs(m + step, te, tp) - rhs(m - step, te, tp)) / (2 * step)
assert abs(slope / (R * tp / te * (te - 1 + m * m)) - 1) < 1e-6

# Test: expansions near Tc, from high-precision roots and derivatives
mp.mp.dps = 40
e = mp.mpf('1e-4')


def rhs_mp(m, t):
    return m * t * (1 - m * mp.coth(m / t))


root = mp.findroot(lambda m: m - mp.tanh(m / (1 - e)), mp.sqrt(3 * e))
g_below = -mp.diff(lambda m: rhs_mp(m, 1 - e), root)
tiny = mp.mpf('1e-12')
g_above = -rhs_mp(tiny, 1 + e) / tiny
c_m = float((root**2 - 3 * e) / e**2)
c_below = float((g_below / (2 * e) - 1) / e)
c_ratio = float((2 * g_above / g_below - 1) / e)
assert root > 0.01
assert abs(c_m + 12 / 5) < 5e-3
assert abs(c_below + 6 / 5) < 5e-3
# ratio of times below/above equals g_above/g_below
assert abs(c_ratio - 11 / 5) < 5e-3

print('INPUTS (rough, nickel-like)')
print(f'Curie temperature = {Tc:.0f} K')
print(f'rate constant R = {R:.1f} 1/ps')
print(f'spins per atom = {spins:.1f}')
print(f'atomic volume = {v_atom*1e27:.3f} nm^3')
print(f'electronic heat coefficient = {gamma_e:.1e} J/(m^3 K^2)')
print(f'electron-phonon coupling = {g_ep:.1e} W/(m^3 K)')
print('EXPANSION COEFFICIENTS (numerical, at eps = 1e-4)')
print(f'eps^2 term of m_eq^2 = {c_m:.3f}')
print(f'relative eps term of rate below = {c_below:.3f}')
print(f'relative eps term of time ratio = {c_ratio:.3f}')

print('RELAXATION AT EQUAL DISTANCES FROM Tc')
for dT in (3.0, 10.0, 30.0):
    eps = dT / Tc
    rates = []
    for t in (1 - eps, 1 + eps):
        formula, measured = rate_formula(t), measured_rate(t)
        assert abs(measured / formula - 1) < 1e-3
        rates.append((formula, measured))
    (gb, gb_num), (ga, ga_num) = rates
    print(f'{dT:.0f} K: eps = {eps:.5f}, m_eq = {m_equilibrium(1-eps):.4f}')
    print(f'  tau below = {1/gb:.3f} ps, integrated {1/gb_num:.3f} ps')
    print(f'  tau above = {1/ga:.3f} ps, integrated {1/ga_num:.3f} ps')
    print(f'  below/above = {ga/gb:.4f}, '
          f'first-order law {0.5*(1+2.2*eps):.4f}')

# Test: rate times static susceptibility, from finite field differences
eps = 10.0 / Tc
dh = 1e-7
tb, ta = 1 - eps, 1 + eps
mb = m_equilibrium(tb)
chi_b = (m_equilibrium(tb, dh) - mb) / dh
chi_a = brentq(lambda m: m - np.tanh((m + dh) / ta), 0, 1,
               xtol=1e-16, rtol=1e-14) / dh
prod_b = measured_rate(tb) * chi_b
prod_a = measured_rate(ta) * chi_a
assert abs(prod_b / (R * (1 - mb**2)) - 1) < 2e-3
assert abs(prod_a / (R * ta) - 1) < 2e-3
print('SUSCEPTIBILITY AT 10 K')
print(f'chi below = {chi_b:.2f}, above = {chi_a:.2f} (dimensionless)')
print(f'rate*chi below = {prod_b:.2f}, above = {prod_a:.2f} 1/ps')

# Test: algebraic decay at Tc
m_hi, m_lo = 0.10, 0.05
t_full = quad(lambda m: -1 / rhs(m, 1.0, 1.0), m_lo, m_hi)[0]
t_law = 1.5 / R * (1 / m_lo**2 - 1 / m_hi**2)
assert abs(t_full / t_law - 1) < 1e-3
print('DECAY EXACTLY AT Tc')
print(f'm from {m_hi:.2f} to {m_lo:.2f}: {t_full:.2f} ps, '
      f'algebraic law {t_law:.2f} ps')

# Test: field formula on both sides and at Tc, by finite differences
for t in (tb, 1.0, ta):
    m = m_equilibrium(t, h_field)
    d = 1e-5
    num = -(rhs(m + d, t, t, h_field) - rhs(m - d, t, t, h_field)) / (2*d)
    assert abs(num / rate_formula(t, h_field) - 1) < 1e-5
g_c = rate_formula(1.0, h_field)
g_c_law = R * (3 * h_field)**(2 / 3)
assert abs(g_c / g_c_law - 1) < 0.01
fb, fa = rate_formula(tb, h_field), rate_formula(ta, h_field)
print(f'NEGLECTED: FIELD OF {B:.0f} T')
print(f'reduced field h = {h_field:.3e}')
print(f'tau at Tc = {1/g_c:.3f} ps, leading law {1/g_c_law:.3f} ps')
print(f'at 10 K: tau below = {1/fb:.3f} ps, above = {1/fa:.3f} ps')
print(f'  below/above = {fa/fb:.3f}')

# Test: thermally isolated sample, electrons and lattice sharing one T.
# This is the limit of strong electron-phonon coupling. With g_ep as above,
# the electrons stay hotter than the lattice while m recovers, and the slow
# time at 10 K below Tc is about 2.35 ps, longer than at pinned temperature.
c_el = gamma_e * Tc * v_atom / kB
c_lat = 3.0
heat = c_el + c_lat
c_mag = spins * mb**2 * (1 - mb**2) / (tb * (tb - 1 + mb**2))
iso_b = measured_rate(tb, heat)
iso_a = measured_rate(ta, heat)
assert abs(iso_b / (rate_formula(tb) * (1 + c_mag / heat)) - 1) < 2e-3
assert abs(iso_a / rate_formula(ta) - 1) < 2e-3
tau_ep = 1e12 / (g_ep * (1 / (gamma_e * Tc) + v_atom / (c_lat * kB)))
print('NEGLECTED: HEAT FEEDBACK AT 10 K (isolated, limit of Te = Tp)')
print(f'heat per atom: electrons {c_el:.3f} kB, lattice {c_lat:.1f} kB')
print(f'magnetic heat per atom = {c_mag:.3f} kB')
print(f'tau below = {1/iso_b:.3f} ps, above = {1/iso_a:.3f} ps')
print(f'  below/above = {iso_a/iso_b:.3f}')
print(f'electron-phonon equalization time = {tau_ep:.3f} ps')

# Fluctuation of m averaged with a Gaussian weight of width xi (the
# correlation length), nearest-neighbour Ising fcc lattice, one spin per
# site; lengths in units of the neighbour distance
a = (1 - mb**2) / tb
xi = np.sqrt(a / (6 * (1 - a)))
v_site = 1 / np.sqrt(2)
integral = quad(lambda q: q*q*np.exp(-q*q) / (1 + q*q), 0, 10)[0]
var = (1 - mb**2) / (1 - a) * v_site / (2 * np.pi**2 * xi**3) * integral
# Test: same variance from the full lattice structure factor
q = np.linspace(-4, 4, 65)
qx, qy, qz = np.meshgrid(q, q, q, indexing='ij', sparse=True)
cx, cy, cz = [np.cos(w / xi / np.sqrt(2)) for w in (qx, qy, qz)]
lam = (cx * cy + cy * cz + cz * cx) / 3
weight = np.exp(-(qx**2 + qy**2 + qz**2))
total = np.sum((1 - mb**2) / (1 - a * lam) * weight) * (q[1] - q[0])**3
var_lat = total * v_site / (2 * np.pi * xi)**3
assert abs(var_lat / var - 1) < 0.05
print('NEGLECTED: FLUCTUATIONS AT 10 K BELOW Tc')
print(f'correlation length = {xi:.2f} neighbour distances')
print(f'rms fluctuation / m_eq = {np.sqrt(var_lat)/mb:.3f}')

print('tests ok')
```

It prints:

```
INPUTS (rough, nickel-like)
Curie temperature = 630 K
rate constant R = 17.0 1/ps
spins per atom = 0.6
atomic volume = 0.011 nm^3
electronic heat coefficient = 1.0e+03 J/(m^3 K^2)
electron-phonon coupling = 1.0e+18 W/(m^3 K)
EXPANSION COEFFICIENTS (numerical, at eps = 1e-4)
eps^2 term of m_eq^2 = -2.400
relative eps term of rate below = -1.200
relative eps term of time ratio = 2.200
RELAXATION AT EQUAL DISTANCES FROM Tc
3 K: eps = 0.00476, m_eq = 0.1193
  tau below = 6.212 ps, integrated 6.212 ps
  tau above = 12.294 ps, integrated 12.294 ps
  below/above = 0.5053, first-order law 0.5052
10 K: eps = 0.01587, m_eq = 0.2168
  tau below = 1.889 ps, integrated 1.889 ps
  tau above = 3.648 ps, integrated 3.648 ps
  below/above = 0.5178, first-order law 0.5175
30 K: eps = 0.04762, m_eq = 0.3707
  tau below = 0.655 ps, integrated 0.655 ps
  tau above = 1.179 ps, integrated 1.179 ps
  below/above = 0.5555, first-order law 0.5524
SUSCEPTIBILITY AT 10 K
chi below = 30.60, above = 63.00 (dimensionless)
rate*chi below = 16.20, above = 17.27 1/ps
DECAY EXACTLY AT Tc
m from 0.10 to 0.05: 26.48 ps, algebraic law 26.47 ps
NEGLECTED: FIELD OF 1 T
reduced field h = 1.066e-03
tau at Tc = 2.714 ps, leading law 2.710 ps
at 10 K: tau below = 1.343 ps, above = 2.932 ps
  below/above = 0.458
NEGLECTED: HEAT FEEDBACK AT 10 K (isolated, limit of Te = Tp)
heat per atom: electrons 0.502 kB, lattice 3.0 kB
magnetic heat per atom = 0.877 kB
tau below = 1.511 ps, above = 3.648 ps
  below/above = 0.414
electron-phonon equalization time = 0.540 ps
NEGLECTED: FLUCTUATIONS AT 10 K BELOW Tc
correlation length = 2.26 neighbour distances
rms fluctuation / m_eq = 0.656
tests ok
```
